# Dipolar spin-lattice relaxation of a tumbling pair of like spins, part 2

Two identical spin-$\tfrac12$ nuclei (gyromagnetic ratio $\gamma>0$, dimensionless spin operators $\mathbf I$, $\mathbf S$) lie a fixed distance $r$ apart in a rigid molecule tumbling in a liquid, in a static field $B_0$ along $z$. We seek $T_1$, the time constant with which $M=\langle F_z\rangle$ returns to equilibrium, where $F_z=I_z+S_z$. SI units are used; $\omega=\gamma B_0$ and $b$ are in rad/s. A program checks the results numerically.
$$H_0/\hbar=-\omega F_z ,$$
$$V(\mathbf n)=b\,[\mathbf I\cdot\mathbf S-3(\mathbf I\cdot\mathbf n)(\mathbf S\cdot\mathbf n)],\qquad b=\frac{\mu_0}{4\pi}\frac{\gamma^2\hbar}{r^3}.$$
The unit vector $\mathbf n(t)$ joining the nuclei, with polar angles $\theta,\varphi$, is classical, unaffected by the spins, and diffuses isotropically with coefficient $D$.

**(a)** $V=b\sum_{q=-2}^{2}F_qA_q$, where $A_q$ raises the eigenvalue of $F_z$ by $q$ and
$$\begin{aligned}A_0&=I_zS_z-\tfrac14(I_+S_-+I_-S_+), & F_0&=1-3\cos^2\theta,\\ A_1&=I_+S_z+I_zS_+, & F_1&=-\tfrac32\sin\theta\cos\theta\,e^{-i\varphi},\\ A_2&=I_+S_+, & F_2&=-\tfrac34\sin^2\theta\,e^{-2i\varphi}.\end{aligned}$$

**(b)** Let $\alpha,\beta$ denote $m=\pm\tfrac12$. The triplet states $T_+=\alpha\alpha$, $T_0=(\alpha\beta+\beta\alpha)/\sqrt2$, $T_-=\beta\beta$ have energies $-\hbar\omega,0,+\hbar\omega$. The singlet $S_0$ is isolated.

**(c)**
$$G_{qq'}(s)=\delta_{qq'}\,\langle|F_q|^2\rangle\,e^{-|s|/\tau},\qquad\tau=\frac1{6D}.$$

**(d)** With $\omega_{kj}=(E_k-E_j)/\hbar$ and $a=1/\tau-i\omega_{kj}$, the averaged probability of a transition $j\to k$ in time $t$ is $b^2|\langle k|A_q|j\rangle|^2$ times
$$\langle|F_q|^2\rangle\;2\,\mathrm{Re}\left[\frac ta-\frac{1-e^{-at}}{a^2}\right].$$
For $b\tau\ll1$ this defines rates $W_{jk}$, equal in both directions. With $J(\omega)=\frac\tau{1+\omega^2\tau^2}$,
$$W_1=\tfrac3{10}b^2J(\omega)\quad(T_+\leftrightarrow T_0,\;T_0\leftrightarrow T_-),$$
$$W_2=\tfrac35b^2J(2\omega)\quad(T_+\leftrightarrow T_-).$$

**(e)** The triplet populations $p_+,p_0,p_-$ give $N=p_++p_0+p_-$ (constant), $M=p_+-p_-$ and $Q=p_++p_--2p_0$, with
$$\dot M=-(W_1+2W_2)\,M,\qquad\dot Q=-3W_1Q,$$
$$\frac1{T_1}=W_1+2W_2=\frac3{10}\,b^2\,[J(\omega)+4J(2\omega)].$$

**The equations of (e) send $M$ to zero. Repair this for surroundings at temperature $T$, taking $\epsilon=\hbar\omega/kT\ll1$, and decide whether the rate changes.**

*Solution.* The defect comes from treating $\mathbf n(t)$ as unaffected by the spins: such a drive pushes up and down equally, as surroundings at infinite temperature would. Surroundings at temperature $T$ must leave the Boltzmann distribution stationary, transition by transition, which requires $W_{j\to k}/W_{k\to j}=e^{-(E_k-E_j)/kT}$. This detailed-balance condition is imposed here as a thermodynamic requirement; it is not derived from the classical model. Take $W_{j\to k}=W_{jk}\,e^{-(E_k-E_j)/2kT}$, which has the right ratio and reduces to (d) as $\epsilon\to0$. Another way of sharing the factor between the two directions would change the rates by a relative amount of order $\epsilon$ and would leave the equilibrium unchanged.

$T_+$ is lowest. To first order in $\epsilon$, single steps toward $T_+$ have rate $W_1(1+\epsilon/2)$ and steps away from it $W_1(1-\epsilon/2)$; the double steps have $W_2(1\pm\epsilon)$. Then
$$\begin{aligned}\dot p_+&=W_1(1+\tfrac\epsilon2)p_0-W_1(1-\tfrac\epsilon2)p_++W_2(1+\epsilon)p_--W_2(1-\epsilon)p_+,\\ \dot p_-&=W_1(1-\tfrac\epsilon2)p_0-W_1(1+\tfrac\epsilon2)p_--W_2(1+\epsilon)p_-+W_2(1-\epsilon)p_+ .\end{aligned}$$
Subtracting,
$$\dot M=-(W_1+2W_2)M+\tfrac\epsilon2W_1(2p_0+p_++p_-)+2\epsilon W_2(p_++p_-).$$
From the definitions of $N$ and $Q$, $p_0=(N-Q)/3$ and $p_++p_-=(2N+Q)/3$, so $2p_0+p_++p_-=(4N-Q)/3$. The terms in $N$ give $\tfrac23\epsilon NW_1+\tfrac43\epsilon NW_2=(W_1+2W_2)\tfrac23\epsilon N$, and
$$\dot M=-\frac{M-M_{\rm eq}}{T_1}+\epsilon Q\left(\tfrac23W_2-\tfrac16W_1\right),\qquad M_{\rm eq}=\tfrac23\epsilon N .$$
$M_{\rm eq}$ is the Boltzmann value: the weights $1+\epsilon,1,1-\epsilon$ give $p_+-p_-=2\epsilon N/3$. For a pair with all four states nearly equally filled, $N=\tfrac34$ and $M_{\rm eq}=\epsilon/2$. The last term is small. In equilibrium $Q\propto e^{\epsilon}+e^{-\epsilon}-2$ is of order $\epsilon^2$, and it stays of that order after the magnetization has been inverted or saturated, so the term is of order $\epsilon^3$ against $\epsilon$ for the others. To leading order in $\epsilon$ the deviation $M-M_{\rm eq}$ decays with the $T_1$ of (e). The program exponentiates the full thermal rate matrix for the example of (i), starting from equal triplet populations, and finds the fraction $0.367879$ of the deviation left at $t=T_1$, required to equal $e^{-1}$ within $10^{-6}$. That test confirms the terms in $M$ and $N$. The term in $Q$ is far too small there to be tested, and the detailed-balance assumption is shared by the test and so is not tested either.

## (g) The dependence on $\tau$ and on $\omega$

**Find the limiting forms of $T_1$ for fast and slow motion. Decide whether $T_1$ has a minimum as a function of $\omega$ at fixed $\tau$, and as a function of $\tau$ at fixed $\omega$. Where one exists, find its position and depth.**

*Solution.* Let $x=\omega\tau$.

For $x\ll1$, expand $1/(1+x^2)\approx1-x^2$ and $4/(1+4x^2)\approx4-16x^2$. The sum is $5-17x^2$, so
$$\frac1{T_1}\approx\tfrac32\,b^2\tau\left(1-\tfrac{17}5x^2\right).$$
To leading order the rate does not depend on the field, because the spectrum of the motion is flat far beyond $2\omega$. Faster motion relaxes less well, since the fixed total power $\int J\,d\omega=\pi$ is spread over a wider band.

For $x\gg1$, $1/(1+x^2)\approx x^{-2}(1-x^{-2})$ and $4/(1+4x^2)=x^{-2}/(1+\tfrac14x^{-2})\approx x^{-2}(1-\tfrac14x^{-2})$. The sum is $x^{-2}(2-\tfrac54x^{-2})$, so
$$\frac1{T_1}\approx\frac35\frac{b^2}{\omega^2\tau}\left(1-\frac5{8x^2}\right).$$
Here the power is crowded below $1/\tau\ll\omega$ and only its tail reaches the transition frequencies. Slower motion relaxes less well, and $T_1\propto B_0^2$. The two terms contribute equally in this limit. The form is derived only while $b\tau\ll1$ still holds, that is for $1\ll x\ll\omega/b$, a range that exists when $b\ll\omega$.

At fixed $\tau$, both $J(\omega)$ and $J(2\omega)$ fall as $\omega$ rises from zero, so $T_1$ rises monotonically with the field and has no interior minimum. A statement about a minimum at some value of $\omega\tau$ refers to varying $\tau$ at fixed $\omega$, which in the laboratory is done by changing the temperature or the viscosity.

At fixed $\omega$, write $\tau=x/\omega$:
$$\frac1{T_1}=\frac{3b^2}{10\,\omega}f(x),\qquad f(x)=\frac x{1+x^2}+\frac{4x}{1+4x^2}.$$
The function vanishes at $x=0$ and as $x\to\infty$ and is positive between, so it has a maximum. By the quotient rule,
$$\frac d{dx}\frac x{1+x^2}=\frac{(1+x^2)-2x^2}{(1+x^2)^2}=\frac{1-x^2}{(1+x^2)^2},\qquad\frac d{dx}\frac{4x}{1+4x^2}=\frac{4(1+4x^2)-32x^2}{(1+4x^2)^2}=\frac{4(1-4x^2)}{(1+4x^2)^2}.$$
With $u=x^2$ and a common denominator, the numerator of $f'$ is $(1-u)(1+4u)^2+4(1-4u)(1+u)^2$. The two products are
$$(1-u)(1+8u+16u^2)=1+7u+8u^2-16u^3,$$
$$4(1-4u)(1+2u+u^2)=4(1-2u-7u^2-4u^3)=4-8u-28u^2-16u^3,$$
and therefore
$$f'(x)=\frac{5-u-20u^2-32u^3}{(1+u)^2(1+4u)^2}.$$
The denominator is positive. The numerator equals 5 at $u=0$ and its derivative $-1-40u-96u^2$ is negative for all $u\ge0$, so it crosses zero exactly once, from positive to negative. There is one stationary point, it is a maximum of $f$, and so a minimum of $T_1$. The numerator is $5-\tfrac14-\tfrac54-\tfrac12=3$ at $u=\tfrac14$ and $-48$ at $u=1$, which places the root between $x=\tfrac12$ and $x=1$. The numerical root of $32u^3+20u^2+u=5$ is $u=0.379204$; substituting, $1.7449+2.8759+0.3792=5.0000$. Hence
$$\boxed{\;\omega\tau=\sqrt u=0.6158\approx0.616\;}$$
At this point the two terms are $0.44649$ and $0.97869$, so $f_{\max}=1.42518$ and
$$T_{1,\min}=\frac{10}{3f_{\max}}\frac\omega{b^2}=2.339\,\frac\omega{b^2}.$$

The bracket has a direct meaning. The single-quantum term peaks at $x=1$ with height $\tfrac12$. The double-quantum term is $2y/(1+y^2)$ with $y=2x$; it peaks at $x=\tfrac12$ with height 1. Below $x=\tfrac12$ both terms rise and above $x=1$ both fall, so the maximum of the sum lies between. It lies nearer to $\tfrac12$: the double-quantum term turns down faster, as the slopes show, for at the midpoint $x=\tfrac34$, $u=\tfrac9{16}$, the numerator $5-\tfrac9{16}-\tfrac{405}{64}-\tfrac{729}{128}$ is already negative.

The minimum is flat: $f(\tfrac12)=1.4$ and $f(1)=1.3$ against $1.425$. The depth is therefore insensitive to a small miss in $\tau$, while the position is sensitive to small errors in $T_1$. Within this model the depth contains no property of the motion: $T_{1,\min}\propto B_0\,r^6$, so it fixes $r$, and the position fixes $\tau=0.616/\omega$ at the one temperature where the minimum occurs. Both statements lean on the single exponential of (c). If the correlation function is a weighted sum $\sum_iw_ie^{-|s|/\tau_i}$ with $w_i>0$ and $\sum_iw_i=1$, the integral of (d) is linear in $G$, and $f$ is replaced by $\sum_iw_if(\omega\tau_i)\le f_{\max}$. The minimum of $T_1$ is then no deeper than the value above, an $r$ deduced from it with the single-$\tau$ formula would be no smaller than the true one, and $0.616$ has no special standing.

## (h) Beyond perturbation theory

**Set up an equation for the same model that makes no expansion in $b$, explain how $T_1$ and $W_1$ are obtained from it, and determine at what order in $b$ the result of (e) is first corrected.**

*Solution.* Let $\rho(\mathbf n,t)$ be the spin density matrix of the molecules whose direction is $\mathbf n$, weighted by their probability density. In a short time two things change it independently: the spins evolve under the Hamiltonian for that direction, and molecules diffuse between directions carrying their spin state along. Adding the two changes gives the stochastic Liouville equation,
$$\frac{\partial\rho}{\partial t}=-i\,[H_0/\hbar+V(\mathbf n),\rho]+D\nabla^2\rho\equiv\mathcal L\rho .$$
Start with a deviation $\rho\propto F_z$, uniform in $\mathbf n$, and let $C(t)=\langle F_z\rangle(t)/\langle F_z\rangle(0)$. If $C=e^{-t/T_1}$, then $\int_0^\infty C\,dt=T_1$, and the integral is a matrix element of $(-\mathcal L)^{-1}$, found by solving one linear system on the space orthogonal to the two conserved quantities, the singlet and triplet totals. Starting from the operator for $Q$ gives $1/(3W_1)$ in the same way, and then $W_2=(1/T_1-W_1)/2$. The direction dependence is expanded in spherical harmonics, on which $\nabla^2=-L(L+1)$. Multiplication by an $F_q$, which has $L=2$ and is even under $\mathbf n\to-\mathbf n$, changes $L$ by $0$ or $\pm2$. A chain of four couplings that starts and ends at $L=0$ reaches at most $L=4$, so keeping $L=0,2,4$ loses nothing through order $b^4$.

The correction is even in $b$. In the basis of $\alpha,\beta$ products the matrices of $I_x,I_z,S_x,S_z$ are real and those of $I_y,S_y$ imaginary, so $V(\mathbf n)^*=V(\mathbf n')$ with $\mathbf n'=(n_x,-n_y,n_z)$, and $H_0^*=H_0$. Conjugating the equation reverses the sign of $i$. After relabelling $\mathbf n\to\mathbf n'$, which leaves $\nabla^2$ unchanged, $\rho^*$ obeys the same equation with $\omega\to-\omega$ and $b\to-b$; the initial state $F_z$ and the real function $C(t)$ are unchanged. Next rotate spins and direction together by $\pi$ about $x$. The scalar $V$ keeps its form, and $F_z\to-F_z$ restores the sign of $\omega$ while cancelling in the ratio $C$. This second step alone shows that $C$ does not depend on the sign of $\omega$ (the program uses $+\omega F_z$), and the two steps together give $C(t;b)=C(t;-b)$. Neither $C(t)$ nor its integral has a term odd in $b$. The combined operation sends $b\to-b$, $M\to-M$ and $Q\to Q$, so it does allow a coupling between $M$ and $Q$ that is odd in $b$, first at order $b^3$: at that order the two single-quantum rates need not be equal. Such a coupling enters $C$ only through its square. The first correction is of order $b^4$, a relative correction of order $b^2$ times a squared time such as $\tau^2$ or $\omega^{-2}$.

With $b/\omega=0.001$ the values of $T_1$, in units of $\omega/b^2$, are:

| $x$ | Liouville | formula (e) |
|---|---|---|
| 0.05 | 13.4465 | 13.4465 |
| 0.30 | 2.8796 | 2.8796 |
| 0.60 | 2.3395 | 2.3395 |
| 1.00 | 2.5641 | 2.5641 |
| 3.00 | 5.3391 | 5.3391 |
| 10.00 | 16.7706 | 16.7706 |

At each $x$ the program requires $T_1$ and $W_1$ to match the formulas within $10^{-3}$ relative and $W_2$ within $5\times10^{-3}$ relative, so the weights 1 and 4 are tested separately. The decay is exponential to the four digits shown: at $x=2$, $b/\omega=0.005$, $C(T_1)=0.3679$ and $C(2T_1)=0.1353$. Minimizing the Liouville $T_1$ over $\tau$ gives $x=0.6158$ at two fields, with $T_{1,\min}b^2=2.3389$ for $\omega=1$ and $4.6778$ for $\omega=2$ in the program's dimensionless units, as $T_{1,\min}\propto\omega$ requires. The two leading limiting laws of (g), at $x=0.02$ and $x=30$, and the rise of $T_1$ along seven values of $\omega$ at fixed $\tau$ are also asserted.

At $x=5$ the deviation of the Liouville $T_1$ from the formula, relative to the formula, is $-9.20\times10^{-8}$ for $b\tau=0.025$ and $-3.62\times10^{-7}$ for $b\tau=0.05$ (the last digit is not settled: a solve with harmonics up to $L=8$ gives $-3.63\times10^{-7}$). The ratio $3.94$ is close to the 4 of a $b^2$ law, in line with the symmetry argument. The size is several thousand times below $(b\tau)^2$ and a few hundred times below $(b/\omega)^2$, but this figure belongs to $\int_0^\infty C\,dt$, which at this order is not the time constant of the long-time decay. The constant term $-1/a^2$ of the bracket in (d), summed with the weights of (e), gives $C\approx1-t/T_1+\delta$ for $\tau\ll t\ll T_1$. Since $\mathrm{Re}\,a^{-2}=\tau^2(1-\omega_{kj}^2\tau^2)/(1+\omega_{kj}^2\tau^2)^2$,
$$\delta=\tfrac3{10}(b\tau)^2\left[\frac{1-x^2}{(1+x^2)^2}+\frac{4(1-4x^2)}{(1+4x^2)^2}\right].$$
At this order $C$ is not a single exponential. The $b^3$ coupling, divided by the difference of order $b^2$ between the rates $1/T_1$ and $3W_1$, mixes the modes of $M$ and $Q$, so that away from $x=1/\sqrt2$, where those two rates coincide, $C\approx(1+\delta-\eta)\,e^{-t/T_1'}+\eta\,e^{-3W_1t}$ with $\eta$ proportional to $b^2$. Its coefficient depends strongly on $x$, because the square of the rate difference stands in the denominator: $\eta/(b\tau)^2$ is about $0.07$ at $x=0.1$, $55$ at $x=0.616$, $10$ at $x=1$, $1.0$ at $x=2$ and $0.035$ at $x=10$. The slow amplitudes add up to $1+\delta$, and the integral is $(1+\delta-\eta)T_1'+\eta/(3W_1)$. At $x=5$, $\delta=\tfrac3{10}(b\tau)^2\left[-\tfrac{24}{676}-\tfrac{396}{10201}\right]\approx-0.022\,(b\tau)^2$, or $-1.4\times10^{-5}$ for $b\tau=0.025$. Diagonalizing $\mathcal L$ at $x=5$ gives the dominant mode the weight $1-0.162\,(b\tau)^2$, so $\eta\approx0.14\,(b\tau)^2$, and a time constant $T_1'$ that exceeds the formula by about $1.7\,(b/\omega)^2$ relative to the formula; the much closer agreement holds for the integral only. The small coefficient of the integral is particular to this $x$. In units of $(b\tau)^2$ the relative deviation of the integral is about $+0.73$ at $x=0.1$, $+0.36$ at $x=0.616$, $+0.056$ at $x=2$ and $-1.4\times10^{-3}$ at $x=10$, so it changes sign close to $x=5$. The Liouville equation also shares the classical, infinite-temperature treatment of the motion, so it tests the perturbation theory and the algebra and leaves the model itself untested.

## (i) A numerical case

**Take a model pair of protons with the round parameters $r=0.15$ nm, $B_0=1$ T and $T=300$ K. Find the correlation time and $T_1$ at the minimum, find $T_1$ at $\tau=10$ ps and $100$ ns, and repeat for $B_0=10$ T. Check the assumptions.**

*Solution.* The parameters are chosen and describe no particular substance. Extra digits are kept so that the arithmetic can be followed; since $T_1\propto r^6$, a relative uncertainty in $r$ would appear six times larger in $T_1$.

With $\gamma=2.675222\times10^8$ rad s$^{-1}$T$^{-1}$, $\omega=2.67522\times10^8$ rad/s, or $\omega/2\pi=42.577$ MHz. The coupling is
$$b=\frac{(1.0\times10^{-7})(2.675222\times10^8)^2(1.054572\times10^{-34})}{(0.15\times10^{-9})^3}=2.23626\times10^5\ \text{rad/s},$$
so $b^2=5.00085\times10^{10}$ s$^{-2}$ and $b/\omega=8.36\times10^{-4}$. The thermal parameter is $\epsilon=6.811\times10^{-6}$, and the equilibrium magnetization per triplet pair ($N=1$) is $\tfrac23\epsilon=4.541\times10^{-6}$; the high-temperature condition holds.

At the minimum,
$$\tau=\frac{0.615795}{2.67522\times10^8\ \text{s}^{-1}}=2.3018\ \text{ns},$$
which corresponds to $D=1/(6\tau)=7.24\times10^7$ s$^{-1}$ and $b\tau=5.15\times10^{-4}\ll1$. With $u=0.379204$,
$$J(\omega)=\frac{2.3018\ \text{ns}}{1+0.379204}=1.669\ \text{ns},\qquad J(2\omega)=\frac{2.3018\ \text{ns}}{1+4(0.379204)}=0.9146\ \text{ns},$$
$$W_1=0.3\,(5.00085\times10^{10})(1.6690\times10^{-9})=25.04\ \text{s}^{-1},$$
$$W_2=0.6\,(5.00085\times10^{10})(0.9146\times10^{-9})=27.44\ \text{s}^{-1},$$
$$\frac1{T_1}=25.039+2(27.442)=79.923\ \text{s}^{-1},\qquad T_{1,\min}=12.5\ \text{ms}.$$
The closed form agrees: $2.33889\,(2.67522\times10^8)/(5.00085\times10^{10})$ s $=12.512$ ms, and the Liouville equation at these parameters gives $12.512$ ms. The double flip supplies about two thirds of the rate, in the proportion $0.97869$ to $0.44649$.

At $\tau=10$ ps, $x=0.002675$ and $b\tau=2.24\times10^{-6}$. Both spectral densities, $9.9999\times10^{-12}$ s and $9.9997\times10^{-12}$ s, are close to $\tau$, and the fast-motion law gives $T_1=1/[1.5\,(5.00085\times10^{10})(10^{-11})]$ s $=1.3331$ s, equal to the full formula at this number of digits.

At $\tau=100$ ns, $x=26.75$ and $b\tau=0.022$, still small. Here $J(\omega)=1.3953\times10^{-10}$ s and $J(2\omega)=3.4920\times10^{-11}$ s, so that $4J(2\omega)\approx J(\omega)$, and
$$T_1=\frac1{0.3\,(5.00085\times10^{10})\,[1.3953\times10^{-10}+4(3.4920\times10^{-11})]}\ \text{s}=0.2387\ \text{s}.$$
The leading slow-motion law gives $0.2385$ s; the difference of about one part in a thousand is the term $5/(8x^2)$ of (g). The Liouville value is $0.2387$ s. A correlation time some tens of times longer would bring $b\tau$ to 1, and the derivation of (d) would no longer support the formula. The condition $b\tau\ll1$ is sufficient, and in this case, with $b\ll\omega$, it is not necessary: the Liouville equation still agrees with the formula, giving $10.733$ s at $\tau=4.5\ \mu$s ($b\tau=1.0$) and $35.778$ s at $\tau=15\ \mu$s ($b\tau=3.4$).

At $B_0=10$ T, $\omega=2.67522\times10^9$ rad/s. The minimum moves to a tenth of the correlation time, $0.2302$ ns, and is ten times shallower, $T_{1,\min}=125$ ms. At 10 ps, $T_1=1.3363$ s, only about $0.2\%$ above the 1 T value, which is the term $\tfrac{17}5x^2$ with $x$ ten times larger. At 100 ns, $T_1=23.85$ s, a hundred times the 1 T limiting value of $0.2385$ s, as $T_1\propto B_0^2$ requires on the slow side.

These times belong to an isolated rigid pair. Further spins add their own dipolar couplings, and when several couplings within one molecule tumble together their cross-correlations can spoil the closure of the equation for $M$ found in (e); other interactions that fluctuate with the motion add further rates, and those with a part not symmetric under exchange of the two spins also release the singlet from its isolation.

## Numbers as computed

```
|<T+|A1|T0>|^2 = 0.5000, |<T0|A1|T->|^2 = 0.5000, |<T+|A2|T->|^2 = 1.0000
<|F0|^2> = 0.8000, <|F1|^2> = 0.3000, <|F2|^2> = 0.3000
random walk, normalized correlation at t = tau: F1 0.368, F2 0.373, exp(-1) = 0.368
SLE test, w = 1, b = 0.001 (T1 in units of w/b^2):
  x =  0.05: T1 SLE 13.4465, T1 formula 13.4465
  x =  0.30: T1 SLE 2.8796, T1 formula 2.8796
  x =  0.60: T1 SLE 2.3395, T1 formula 2.3395
  x =  1.00: T1 SLE 2.5641, T1 formula 2.5641
  x =  3.00: T1 SLE 5.3391, T1 formula 5.3391
  x = 10.00: T1 SLE 16.7706, T1 formula 16.7706
SLE decay (x = 2, b/w = 0.005): C(T1) = 0.3679, C(2T1) = 0.1353; exp(-2) = 0.1353
relative error at x = 5: b tau = 0.025: -9.20e-08, b tau = 0.05: -3.62e-07, ratio 3.94
cubic root u = 0.379204, x_min = 0.615795, f_max = 1.425176
terms at x_min: x/(1+x^2) = 0.44649, 4x/(1+4x^2) = 0.97869
f(0.5) = 1.40000, f(1) = 1.30000, T1min b^2/w = 2.33889
SLE minimum at w = 1: x = 0.6158, T1min b^2 = 2.3389
SLE minimum at w = 2: x = 0.6158, T1min b^2 = 4.6778
gamma = 2.675222e+08 rad/(s T), r = 0.15 nm, B0 = 1 T, T = 300 K
mu0/(4 pi) = 1.000000e-07 T m/A, hbar = 1.054572e-34 J s
w = 2.67522e+08 rad/s, w/2pi = 42.577 MHz, hbar w/kT = 6.811e-06
b = 2.23626e+05 rad/s, b^2 = 5.00085e+10 s^-2, b/w = 8.359e-04
minimum: tau = 2.3018 ns, D = 7.2406e+07 s^-1, b tau = 5.148e-04
  J(w) = 1.6690 ns, J(2w) = 0.9146 ns
  W1 = 25.039 s^-1, W2 = 27.442 s^-1, 1/T1 = 79.923 s^-1
  T1min = 12.512 ms, SLE 12.512 ms
  thermal recovery: M_eq (triplet) = 4.5409e-06, (M_eq - M(T1))/M_eq = 0.367879
tau = 0.01 ns: x = 0.002675, b tau = 2.236e-06, J(w) = 9.9999e-12 s, J(2w) = 9.9997e-12 s
  T1 = 1.3331 s, limiting law 1.3331 s
tau = 100 ns: x = 26.75, b tau = 2.236e-02, J(w) = 1.3953e-10 s, J(2w) = 3.4920e-11 s
  T1 = 0.2387 s, limiting law 0.2385 s
  SLE T1 at tau = 100 ns: 0.2387 s
B0 = 10 T: w = 2.67522e+09 rad/s, tau at minimum = 0.2302 ns, T1min = 125.12 ms
  10 T: T1(10 ps) = 1.3363 s, T1(100 ns) = 23.852 s
```
